# Direct-process spin relaxation from static spin-strain coefficients G11 and G44: test program

```python
"""Direct-process relaxation of a spin S >= 1 on a site of point group O, Td
or Oh in a cubic crystal that is not piezoelectric, from static spin-strain
coefficients G11 and G44. In a piezoelectric host, which Td sites allow, the
electric field of a sound wave can also couple to the spin, and G11 and G44
then do not fix the rate. The cubic groups T and Th are excluded: they allow a third constant that adds to the rate but
gives no first-order line shift for stress along the field.

Result under test (S = 1, kT >> hbar w0, field direction h):
  1/T1 = w0^2 kT/(2 pi rho hbar^2)
         * [9 JE G11^2 (1 - 3p/4) + 6 JT G44^2 (3 + 2p)]
  p      = hx^2 hy^2 + hy^2 hz^2 + hz^2 hx^2
  JE, JT = averages of (sound velocity)^-5 weighted with Eg and T2g strain
  rho    = mass density, w0 = angular Zeeman frequency
For other S the initial rate carries the factor (2S-1)(2S+3)/5.
Coupling: H = sum D_ij S_i S_j, D = G * strain in Voigt form with
engineering shear strains and G12 = -G11/2. Energies are in joule.
"""
import numpy as np
from scipy.constants import h as planck, hbar, k as kB, c as light

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def spin_operators(S):
    m = np.arange(S, -S - 1, -1)
    plus = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j,
                     np.diag(m)], dtype=complex)


def cubic_matrix(a11, a12, a44):
    mat = np.zeros((6, 6))
    mat[:3, :3] = a12
    mat[range(3), range(3)] = a11
    mat[range(3, 6), range(3, 6)] = a44
    return mat


def strain_hamiltonian(strain, S, G11, G44):
    """Spin energy for a symmetric strain tensor, from the definition."""
    e = np.array([strain[i, j] * (1 if i == j else 2) for i, j in VOIGT])
    D = cubic_matrix(G11, -G11 / 2, G44) @ e
    s = spin_operators(S)
    H = np.zeros_like(s[0])
    for value, (i, j) in zip(D, VOIGT):
        H += value * (s[i] @ s[i] if i == j else s[i] @ s[j] + s[j] @ s[i])
    return H


def coupling_elements(S, G11, G44, field):
    """V[i,j,a,b]: derivative of H by strain_ij between states m = -S..S."""
    s = spin_operators(S)
    states = np.linalg.eigh(np.einsum('i,iab->ab', field, s))[1]
    d = len(states)
    V = np.zeros((3, 3, d, d), dtype=complex)
    for i in range(3):
        for j in range(3):
            unit = np.zeros((3, 3))
            unit[i, j] += 0.5
            unit[j, i] += 0.5
            op = strain_hamiltonian(unit, S, G11, G44)
            V[i, j] = states.conj().T @ op @ states
    return V


def sound_waves(n, elastic, rho):
    """Velocities and polarizations (columns) for unit wave vectors n."""
    c11, c12, c44 = elastic
    mat = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        mat[:, i, i] = c11 * n[:, i]**2 + c44 * (1 - n[:, i]**2)
    v2, pol = np.linalg.eigh(mat / rho)
    return np.sqrt(v2), pol


def strain_shapes(n, pol):
    t = np.einsum('kis,kj->ksij', pol, n)
    return (t + t.transpose(0, 1, 3, 2)) / 2


def strain_average(elastic, rho, n_theta=48, n_phi=64):
    """Direction average of sum_s t_ij t_kl / v_s^5, no symmetry assumed."""
    z, wz = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * (np.arange(n_phi) + 0.3) / n_phi
    Z, F = np.meshgrid(z, phi, indexing='ij')
    r = np.sqrt(1 - Z**2)
    n = np.stack([r * np.cos(F), r * np.sin(F), Z], axis=-1).reshape(-1, 3)
    weight = np.repeat(wz / 2 / n_phi, n_phi)
    v, pol = sound_waves(n, elastic, rho)
    t = strain_shapes(n, pol).reshape(-1, 9)
    w = (weight[:, None] / v**5).reshape(-1)
    return ((t * w[:, None]).T @ t).reshape(3, 3, 3, 3)


def sound_integrals(R):
    return R[0, 0, 0, 0] - R[0, 0, 1, 1], 2 * R[0, 1, 0, 1]


def strengths(V, R):
    return np.einsum('ijab,ijkl,klab->ab', V.conj(), R, V,
                     optimize=True).real


def high_T_rates(S, G11, G44, field, R, rho, w0, T):
    """Symmetric transition rates for kT >> hbar w0, from full operators."""
    m = np.arange(-S, S + 1)
    w = w0 * (m[:, None] - m[None, :])
    V = coupling_elements(S, G11, G44, field)
    return w**2 * kB * T / (2 * np.pi * rho * hbar**2) * strengths(V, R)


def relaxation_modes(G11, G44, field, R, rho, w0, T):
    """Decay rates of the S = 1 populations with full phonon numbers."""
    A = strengths(coupling_elements(1, G11, G44, field), R)
    K = np.zeros((3, 3))
    for up in range(3):
        for low in range(up):
            w = (up - low) * w0
            a = w**3 / (2 * np.pi * rho * hbar) * A[up, low]
            n = 1 / np.expm1(hbar * w / (kB * T))
            K[low, up] += a * (n + 1)
            K[up, low] += a * n
    K -= np.diag(K.sum(axis=0))
    return np.sort(-np.linalg.eigvals(K).real)


def p_of(f):
    return (f[0] * f[1])**2 + (f[1] * f[2])**2 + (f[2] * f[0])**2


def formula_W(G11, G44, p, JE, JT, rho, w0, T):
    pre = w0**2 * kB * T / (2 * np.pi * rho * hbar**2)
    W1 = pre * 2 * (9 / 8 * JE * G11**2 * p + JT * G44**2 * (1 - 2 * p))
    W2 = pre * 16 * (9 / 32 * JE * G11**2 * (1 - p)
                     + JT * G44**2 * (1 + p) / 2)
    return W1, W2


def formula_parts(G11, G44, p, JE, JT, rho, w0, T):
    pre = w0**2 * kB * T / (2 * np.pi * rho * hbar**2)
    return (pre * 9 * JE * G11**2 * (1 - 0.75 * p),
            pre * 6 * JT * G44**2 * (3 + 2 * p))


def line_separation(stress, direction, field, G11, G44, elastic, nu):
    """Difference of the two S = 1 line frequencies, by diagonalization."""
    sig = stress * np.outer(direction, direction)
    e = np.linalg.solve(cubic_matrix(*elastic),
                        np.array([sig[i, j] for i, j in VOIGT]))
    strain = np.zeros((3, 3))
    for value, (i, j) in zip(e, VOIGT):
        strain[i, j] = strain[j, i] = value if i == j else value / 2
    H = planck * nu * np.einsum('i,iab->ab', field, spin_operators(1))
    H = H + strain_hamiltonian(strain, 1, G11, G44)
    E = np.linalg.eigvalsh(H / planck)
    return E[2] + E[0] - 2 * E[1]


# Model parameters
rho = 3600.0
elastic = (300e9, 100e9, 150e9)
c11, c12, c44 = elastic
P = 100e6
sep001, sep111 = 2.0e9, 1.0e9
nu, T = 10e9, 4.0
w0 = 2 * np.pi * nu
axes = {'[001]': np.array([0., 0., 1.]),
        '[110]': np.array([1., 1., 0.]) / np.sqrt(2),
        '[111]': np.array([1., 1., 1.]) / np.sqrt(3)}
generic = np.array([0.3, -0.5, 0.8])
generic /= np.linalg.norm(generic)

# Static coefficients from the measured line separations
D001, D111 = planck * sep001 / 2, planck * sep111 / 2
G11 = 2 / 3 * (c11 - c12) * D001 / P
G44 = c44 * D111 / P
static = {name: line_separation(P, f, f, G11, G44, elastic, nu)
          for name, f in axes.items()}
assert abs(static['[001]'] / sep001 - 1) < 1e-9
assert abs(static['[111]'] / sep111 - 1) < 1e-9
# Common direction of stress and field: first order, so use a small stress
for f in (axes['[110]'], generic):
    p = p_of(f)
    small = P / 1000
    first = ((1 - 3 * p) * sep001 + 3 * p * sep111) / 1000
    exact = line_separation(small, f, f, G11, G44, elastic, nu)
    assert abs(exact / first - 1) < 1e-3
first110 = 0.25 * sep001 + 0.75 * sep111
flipped110 = line_separation(P, axes['[110]'], axes['[110]'],
                             G11, -G44, elastic, nu)
assert abs(flipped110 - static['[110]']) > 0.5e9

# Sound averages: convergence and isotropic limit
R = strain_average(elastic, rho)
JE, JT = sound_integrals(R)
R_coarse = strain_average(elastic, rho, 32, 40)
assert np.max(np.abs(R - R_coarse)) < 1e-6 * JE
iso = (300e9, 100e9, 100e9)
vl, vt = np.sqrt(iso[0] / rho), np.sqrt(iso[2] / rho)
J_closed = 2 / (15 * vl**5) + 1 / (5 * vt**5)
for J in sound_integrals(strain_average(iso, rho)):
    assert abs(J / J_closed - 1) < 1e-9

# Golden-rule prefactor: explicit sum over phonons in a periodic box.
# A Gaussian of relative width 0.06 replaces the delta function; it turns
# w^3 into w^3 (1 + 3*0.06^2), which is included in the comparison.
v_slow = np.sqrt(min(c44, (c11 - c12) / 2) / rho)
dq = w0 / v_slow / 18
volume = (2 * np.pi / dq)**3
g = np.arange(-24, 25)
q = np.stack(np.meshgrid(g, g, g, indexing='ij'), -1).reshape(-1, 3) * dq
q = q[np.any(q != 0, axis=1)]
qabs = np.linalg.norm(q, axis=1)
v, pol = sound_waves(q / qabs[:, None], elastic, rho)
wq = v * qabs[:, None]
width = 0.06 * w0
delta = np.exp(-(wq - w0)**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
shape = strain_shapes(q / qabs[:, None], pol)
Vgen = coupling_elements(1, G11, G44, generic)
pg = p_of(generic)
box_ratio = []
for low, squares in (
        (1, 2 * (9 / 8 * JE * G11**2 * pg + JT * G44**2 * (1 - 2 * pg))),
        (0, 4 * (9 / 32 * JE * G11**2 * (1 - pg)
                 + JT * G44**2 * (1 + pg) / 2))):
    M2 = np.abs(np.einsum('ksij,ij->ks', shape, Vgen[:, :, low, 2]))**2
    amp2 = hbar * qabs[:, None]**2 / (2 * rho * volume * wq)
    box = 2 * np.pi / hbar**2 * np.sum(amp2 * M2 * delta)
    golden = w0**3 * (1 + 3 * 0.06**2) / (2 * np.pi * rho * hbar) * squares
    box_ratio.append(box / golden)
    assert abs(box / golden - 1) < 0.01

# Angular dependence of the transition rates and of 1/T1 for S = 1
for f in list(axes.values()) + [generic]:
    p = p_of(f)
    W = high_T_rates(1, G11, G44, f, R, rho, w0, T)
    W1, W2 = formula_W(G11, G44, p, JE, JT, rho, w0, T)
    assert np.allclose([W[1, 0], W[2, 1], W[2, 0]], [W1, W1, W2], rtol=1e-6)
    Wflip = high_T_rates(1, G11, -G44, f, R, rho, w0, T)
    assert np.allclose(W, Wflip, rtol=1e-6, atol=1e-9 * W2)
    hot = 4000.0
    modes = relaxation_modes(G11, G44, f, R, rho, w0, hot)
    rate = sum(formula_parts(G11, G44, p, JE, JT, rho, w0, hot))
    W1h = formula_W(G11, G44, p, JE, JT, rho, w0, hot)[0]
    assert np.allclose(modes[1:], np.sort([3 * W1h, rate]), rtol=1e-5)


def magnetization_mode(f, temp):
    target = sum(formula_parts(G11, G44, p_of(f), JE, JT, rho, w0, temp))
    modes = relaxation_modes(G11, G44, f, R, rho, w0, temp)[1:]
    return modes[np.argmin(np.abs(modes - target))], target


# Finite-temperature correction is of second order in hbar w0 / kT
dev = []
for temp in (20.0, 40.0):
    full, target = magnetization_mode(generic, temp)
    dev.append(full / target - 1)
assert abs(dev[0] / dev[1] - 4) < 0.1

# Other spins: initial decay of a spin-temperature distribution
spin_factor = {}
rate_S1 = sum(formula_parts(G11, G44, pg, JE, JT, rho, w0, T))
for S in (0.5, 1.0, 1.5, 2.0, 2.5):
    m = np.arange(-S, S + 1)
    W = high_T_rates(S, G11, G44, generic, R, rho, w0, T)
    flow = W @ m - W.sum(axis=1) * m
    spin_factor[S] = -(m @ flow) / (m @ m) / rate_S1
    assert abs(spin_factor[S] - (2 * S - 1) * (2 * S + 3) / 5) < 1e-6
    if S == 1.5:
        assert W[1, 2] < 1e-12 * W.max()

# Isotropy condition, checked with the full operators
G44_iso = 0.75 * abs(G11) * np.sqrt(JE / JT)
flat = []
for f in list(axes.values()) + [generic]:
    W = high_T_rates(1, G11, G44_iso, f, R, rho, w0, T)
    flat.append(W[1, 0] + 2 * W[2, 0])
assert np.ptp(flat) < 1e-6 * flat[0]

# Worked example
cm = planck * light * 100
print(f"density: {rho:.0f} kg/m^3")
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"tensile stress P: {P/1e6:.0f} MPa")
print(f"input line separation, [001] stress: {sep001/1e9:.3f} GHz")
print(f"input line separation, [111] stress: {sep111/1e9:.3f} GHz")
print(f"D001/h, D111/h: {D001/planck/1e9:.3f}, {D111/planck/1e9:.3f} GHz")
print(f"G11/h, G44/h: {G11/planck/1e9:.1f}, {G44/planck/1e9:.1f} GHz")
print(f"G11/hc, G44/hc: {G11/cm:.2f}, {G44/cm:.2f} cm^-1")
print(f"G11, G44: {G11:.4e}, {G44:.4e} J")
print(f"[110] separation, first order: {first110/1e9:.4f} GHz")
print(f"[110] separation, diagonalized: {static['[110]']/1e9:.4f} GHz")
print(f"[110] separation if G44 had opposite sign: {flipped110/1e9:.4f} GHz")
print(f"Zeeman frequency: {nu/1e9:.1f} GHz; w0 = {w0:.4e} rad/s")
print(f"temperature: {T:.1f} K; hbar w0/kT = {hbar*w0/(kB*T):.4f}")
print(f"JE, JT: {JE:.4e}, {JT:.4e} s^5/m^5")
pre = w0**2 * kB * T / (2 * np.pi * rho * hbar**2)
print(f"prefactor w0^2 kT/(2 pi rho hbar^2): {pre:.4e} m^5 s^-5 J^-2 s^-1")
for name, f in axes.items():
    p = p_of(f)
    W1, W2 = formula_W(G11, G44, p, JE, JT, rho, w0, T)
    a, b = formula_parts(G11, G44, p, JE, JT, rho, w0, T)
    full = magnetization_mode(f, T)[0]
    print(f"{name}: p = {p:.4f}; W1 = {W1:.2f} s^-1; W2 = {W2:.2f} s^-1")
    print(f"{name}: G11 part {a:.2f} s^-1; G44 part {b:.2f} s^-1")
    print(f"{name}: 1/T1 = {a+b:.2f} s^-1; T1 = {1e3/(a+b):.3f} ms")
    print(f"{name}: 3 W1 = {3*W1:.2f} s^-1; full-matrix mode {full:.2f} s^-1")
vl, vt = np.sqrt(c11 / rho), np.sqrt(c44 / rho)
Jiso = 2 / (15 * vl**5) + 1 / (5 * vt**5)
print(f"[100] sound velocities vl, vt: {vl:.0f}, {vt:.0f} m/s")
print(f"isotropic-sound J from these: {Jiso:.4e} s^5/m^5")
for name in ('[001]', '[111]'):
    r = sum(formula_parts(G11, G44, p_of(axes[name]), Jiso, Jiso, rho, w0, T))
    print(f"{name}: 1/T1 with isotropic sound: {r:.2f} s^-1")
print(f"G44/hc that would make 1/T1 isotropic: {G44_iso/cm:.2f} cm^-1")
print(f"box sum / golden rule, dm=1 and dm=2: "
      f"{box_ratio[0]:.4f}, {box_ratio[1]:.4f}")
print(f"relative finite-T correction at 20 K, 40 K: "
      f"{dev[0]:.3e}, {dev[1]:.3e}")
print("spin factor from rate matrix (S: factor): " + ", ".join(
    f"{S:.1f}: {abs(x):.3f}" for S, x in spin_factor.items()))
print("finished without a failed check")
```

Running it gives:

```
density: 3600 kg/m^3
c11, c12, c44: 300, 100, 150 GPa
tensile stress P: 100 MPa
input line separation, [001] stress: 2.000 GHz
input line separation, [111] stress: 1.000 GHz
D001/h, D111/h: 1.000, 0.500 GHz
G11/h, G44/h: 1333.3, 750.0 GHz
G11/hc, G44/hc: 44.48, 25.02 cm^-1
G11, G44: 8.8348e-22, 4.9696e-22 J
[110] separation, first order: 1.2500 GHz
[110] separation, diagonalized: 1.2500 GHz
[110] separation if G44 had opposite sign: -0.2500 GHz
Zeeman frequency: 10.0 GHz; w0 = 6.2832e+10 rad/s
temperature: 4.0 K; hbar w0/kT = 0.1200
JE, JT: 4.0036e-20, 2.2699e-20 s^5/m^5
prefactor w0^2 kT/(2 pi rho hbar^2): 8.6670e+62 m^5 s^-5 J^-2 s^-1
[001]: p = 0.0000; W1 = 9.72 s^-1; W2 = 160.74 s^-1
[001]: G11 part 243.75 s^-1; G44 part 87.45 s^-1
[001]: 1/T1 = 331.21 s^-1; T1 = 3.019 ms
[001]: 3 W1 = 29.15 s^-1; full-matrix mode 332.83 s^-1
[110]: p = 0.2500; W1 = 20.09 s^-1; W2 = 139.99 s^-1
[110]: G11 part 198.05 s^-1; G44 part 102.03 s^-1
[110]: 1/T1 = 300.08 s^-1; T1 = 3.332 ms
[110]: 3 W1 = 60.28 s^-1; full-matrix mode 301.61 s^-1
[111]: p = 0.3333; W1 = 23.55 s^-1; W2 = 133.08 s^-1
[111]: G11 part 182.81 s^-1; G44 part 106.89 s^-1
[111]: 1/T1 = 289.70 s^-1; T1 = 3.452 ms
[111]: 3 W1 = 70.66 s^-1; full-matrix mode 291.20 s^-1
[100] sound velocities vl, vt: 9129, 6455 m/s
isotropic-sound J from these: 1.9950e-20 s^5/m^5
[001]: 1/T1 with isotropic sound: 198.33 s^-1
[111]: 1/T1 with isotropic sound: 185.04 s^-1
G44/hc that would make 1/T1 isotropic: 44.30 cm^-1
box sum / golden rule, dm=1 and dm=2: 1.0000, 1.0000
relative finite-T correction at 20 K, 40 K: 2.040e-04, 5.100e-05
spin factor from rate matrix (S: factor): 0.5: 0.000, 1.0: 1.000, 1.5: 2.400, 2.0: 4.200, 2.5: 6.400
finished without a failed check
```
